Straight-through calibration of compensator retardance

Purpose and result

A rotating-compensator ellipsometer needs the retardance δ of its compensator as an input. It can be obtained without a sample. The arms are set in line, the polariser and analyser are made parallel, and the compensator is turned between them. The detector signal then consists of a constant part D and a part of amplitude A that varies as the cosine of four times the compensator azimuth. With r = A/D,

tan²(δ/2) = 2r/(1 − r).

The source intensity cancels from r.

Premises and conventions

• The light is monochromatic and collimated, and it passes through all elements at normal incidence.
• The polariser and analyser are ideal and fixed. Their transmission axes are parallel and define the x axis.
• The compensator is a homogeneous linear retarder. It transmits the same fraction T of the intensity along its fast and slow axes, and it does not depolarise.
• δ is the phase delay of the slow component relative to the fast one. With the time factor exp(−iωt), a delay δ multiplies the field by exp(iδ).
• C is the azimuth of the fast axis, measured from x.
• The detector signal is S = B + G·I, where I is the intensity behind the analyser, G a constant gain and B a constant dark level.
• The intensity and the polarisation of the source are constant during one measurement.
• A is a peak amplitude, half the peak-to-peak swing. D is the mean signal over a full turn after subtraction of B.
• The plate is called zero-order here when 0 < δ < π.

Because the source is constant in both respects and the polariser is fixed, the light reaching the compensator has a constant intensity I₀ and is linearly polarised along x.

Step 1. Intensity behind the analyser

Let the field behind the polariser be E₀ along x. The unit vectors of the compensator axes are

fast: f = (cos C, sin C)
slow: s = (−sin C, cos C).

The field components along them are E₀ cos C and −E₀ sin C. The plate multiplies both by √T and by a common phase factor, which drops out of the intensity. It multiplies the slow component by exp(iδ) as well.

The analyser passes the x component. The x components of f and s are cos C and −sin C, so the transmitted field, apart from the common phase, is

E = √T E₀ [cos²C + exp(iδ) sin²C].   (1)

For real u and v,

|u + v exp(iδ)|² = u² + v² + 2uv cos δ = (u + v)² − 2uv(1 − cos δ).   (2)

Here u = cos²C and v = sin²C, so u + v = 1 and uv = ¼ sin²(2C). With 1 − cos δ = 2 sin²(δ/2), the intensity becomes

I = T I₀ [1 − sin²(2C) sin²(δ/2)].   (3)

Two azimuths check this result. At C = 0 the light is polarised along the fast axis and passes unchanged, so I = T I₀. At C = π/4 the intensity is T I₀ cos²(δ/2), which vanishes for a half-wave plate. Such a plate turns the polarisation by π/2 and so crosses it with the analyser.

Step 2. Constant part and fourth harmonic

Write K = G T I₀ and q = sin²(δ/2). Inserting sin²(2C) = ½[1 − cos(4C)] into (3) gives the signal without its dark level:

S − B = K [1 − q/2 + (q/2) cos(4C)].   (4)

The cosine averages to zero over a full turn. The two measured quantities are therefore

D = K(1 − q/2),   A = K q/2.   (5)

Step 3. Ratio and inversion

Two combinations of (5) separate the sine and cosine of the half retardance:

2A = K q = K sin²(δ/2)
D − A = K(1 − q) = K cos²(δ/2).

Dividing the first by the second removes K:

tan²(δ/2) = 2A/(D − A) = 2r/(1 − r),   r = A/D.   (6)

This is the calibration formula. The factor K contains the source intensity, the plate transmittance and the detector gain, so none of them has to be known. The dark level does not cancel, because it adds to the mean signal and not to the amplitude. If it is left in, the denominator D − A in (6) becomes D + B − A, and a positive B makes the calculated retardance too small.

An equivalent form follows from cos δ = (1 − tan²(δ/2))/(1 + tan²(δ/2)):

cos δ = (1 − 3r)/(1 + r).   (7)

For a quarter-wave plate cos δ = 0, hence r = 1/3.

Step 4. Choice of branch

Equation (7) fixes cos δ. If δ is a solution, so are −δ and every value that differs from either by a multiple of 2π. The zero-order premise 0 < δ < π leaves one solution, since the cosine is strictly decreasing on that interval:

δ = 2 arctan √[2r/(1 − r)].   (8)

The signal does not tell the fast axis from the slow one either. Replacing C by C + π/2 leaves cos(4C), and with it the whole of (4), unchanged.

Step 5. D and A from four readings

The mechanical zero of the rotation stage need not coincide with the x axis. Let the first reading be taken at an unknown azimuth C₀ and the next three after successive turns of π/8. Each turn advances the argument of the cosine in (4) by π/2. With φ = 4C₀, the readings are

S₀ = B + D + A cos φ
S₁ = B + D − A sin φ
S₂ = B + D − A cos φ
S₃ = B + D + A sin φ.

The sum of the four contains no φ, and the differences of opposite readings contain neither B nor D:

D = (S₀ + S₁ + S₂ + S₃)/4 − B   (9)
A = ½ √[(S₀ − S₂)² + (S₁ − S₃)²].   (10)

The unknown zero thus drops out of r. The model also requires S₀ + S₂ = S₁ + S₃, which is a test of the data that needs no knowledge of δ.

Step 6. Sensitivity to errors in r

Differentiating (7) gives

sin δ dδ/dr = [2/(1 + r)]².

From (7), sin²δ = [(1 + r)² − (1 − 3r)²]/(1 + r)² = 8r(1 − r)/(1 + r)². Since sin δ is positive on the chosen branch,

dδ/dr = √2 / {(1 + r) √[r(1 − r)]}.   (11)

At r = 1/3 the slope is 2.25, so near a quarter-wave plate, to first order,

δ ≈ π/2 + 2.25 (r − 1/3), in radians.   (12)

The slope grows without bound as r approaches 0 or 1, that is, as δ approaches 0 or π.

Now let the four readings have independent errors of zero mean and equal standard deviation σ, and let B be known. To first order, the variance of r is σ² times the sum of the squared derivatives of r with respect to the readings. Three sums are needed:

• The derivatives of A are ±¼(S₀ − S₂)/A and ±¼(S₁ − S₃)/A. By (10) their squares add up to 1/2.
• The derivatives of D are all 1/4. Their squares add up to 1/4.
• The derivatives of A add up to zero, so the cross term between A and D vanishes.

Since dr = dA/D − r dD/D, the standard deviation of r is

σ_r = (σ/D) √(1/2 + r²/4).   (13)

Multiplication by (11) gives the standard deviation of δ.

Step 7. Analyser slightly off parallel

Suppose the analyser axis stands at an angle ε from x, with |ε| < π/2. The components of f and s along the analyser are cos(C − ε) and −sin(C − ε). In place of (1), the transmitted field is

E = √T E₀ [cos C cos(C − ε) + exp(iδ) sin C sin(C − ε)].

Identity (2) applies again. The two real terms now add up to cos ε, and their product is

¼ sin(2C) sin(2C − 2ε) = ⅛ [cos(2ε) − cos(4C − 2ε)].

The signal without its dark level is therefore

S − B = K {cos²ε − (q/2)[cos(2ε) − cos(4C − 2ε)]}.   (14)

The amplitude is still A = Kq/2. The misalignment shifts the phase of the harmonic, which (10) removes, and it changes the constant part to D = K[cos²ε − (q/2) cos(2ε)]. Using 1 + cos(2ε) = 2 cos²ε,

D − A = K cos²ε (1 − q).

Let δ′ be the retardance that formula (6) returns from these values. Then

tan²(δ′/2) = 2A/(D − A) = tan²(δ/2)/cos²ε,

and with positive roots

tan(δ′/2) = tan(δ/2)/cos ε.   (15)

To see the size of the error for small ε, take logarithms. The derivative of ln tan(δ/2) with respect to δ is 1/sin δ, and −ln cos ε = ε²/2 to second order. Hence

δ′ − δ ≈ (ε²/2) sin δ.   (16)

The error is of second order in the misalignment and does not depend on its sign. For 0 < δ < π the apparent retardance is too large.

Numerical illustration: a quartz zero-order plate

A quartz zero-order plate is examined at 633 nm. It is treated as the linear retarder of the premises, so no refractive index or thickness of quartz enters. The readings below are example data.

Dark level: B = 0.020 V
First reading: S₀ = 3.915 V
After a turn of π/8: S₁ = 2.531 V
After a turn of 2π/8: S₂ = 2.125 V
After a turn of 3π/8: S₃ = 3.509 V

Data test. S₀ + S₂ = 6.040 V and S₁ + S₃ = 6.040 V, in agreement with the model.

Constant part and amplitude. Equations (9) and (10) give

D = 3.000 V
A = 1.020 V
r = A/D = 0.3400.

Retardance. Equation (6) gives tan²(δ/2) = 1.030, and (8) then gives

δ = 1.5856 rad = 90.85 degrees.

The plate exceeds a quarter wave by 0.85 degrees. The first-order formula (12) gives an excess of 0.85 degrees. As an optical path difference, δλ/(2π) is 159.74 nm, compared with 158.25 nm for a quarter wave.

Noise. For an assumed standard deviation of 1 mV per reading, (13) gives σ_r = 2.4 × 10⁻⁴. With the slope 2.23 rad from (11), the standard deviation of δ is 0.031 degrees. The excess over a quarter wave is more than ten times this value.

Dark level left in. Without the subtraction of B, the same readings would give 90.56 degrees. That is too small by 0.29 degrees, more than five standard deviations.

Analyser error. If the analyser were off parallel by an assumed 0.01 rad, (15) would lower the retardance by 0.0029 degrees, less than one fifth of a standard deviation.

With the polariser and analyser parallel, as in the premises, the calibrated value is δ = 90.85 degrees, with a standard deviation of 0.03 degrees for the assumed noise.